# Length scaling of channel and contact noise in two-dimensional transistors

## Problem

A transistor has a two-dimensional channel of length $L$ and width $W$, with a metal contact at each end. A small constant drain voltage $V$ drives a current $I$, and the current fluctuates slowly. Oxide traps disturb the channel, and separate sources disturb the contacts.

A series of devices differs in $L$ alone. Width, carrier density $n$, temperature $T$, drain voltage and frequency $f$ are held fixed, and the contacts are nominally identical. The sheet resistance is $r_s$ and the two contacts together have resistance $R_c$, so

$$R=\frac{r_sL}{W}+R_c .$$

Channel fluctuations are correlated over distances much shorter than $L$ and $W$, and they are independent of the contact fluctuations. All spectral densities $S$ are one-sided.

(a) How does each source's contribution to the normalised noise $S_I/I^2$ depend on $L$ in long devices?
(b) What does "long" mean?
(c) Which power of $L$ does the total noise follow?

## First estimate by scaling

In a long device nearly all the resistance is in the channel, so $R\propto L$.

The channel is a collection of independent patches, whose number $N$ is proportional to $L$ at fixed width. The relative variance of an average over $N$ independent patches is proportional to $1/N$. The channel part should therefore fall as $1/L$.

The contacts do not know how long the channel is, so the size of $\delta R_c$ is fixed. Its relative effect is $\delta R_c/R\propto 1/L$, and the noise, being quadratic in it, should fall as $1/L^2$.

The estimate gives neither the prefactors nor the length at which the powers set in. It does suggest that the channel part, which falls more slowly, wins in the end.

## Exact solution of the model, to leading order in the fluctuations

**From resistance to current.** At constant voltage $I=V/R$, so

$$\delta I=-\frac{V}{R^2}\,\delta R,\qquad \frac{\delta I}{I}=-\frac{\delta R}{R}.$$

The minus sign disappears on squaring. With $\delta R=\delta R_{ch}+\delta R_c$ and no correlation between the two terms, the cross spectrum vanishes:

$$\frac{S_I}{I^2}=\frac{S_{Rch}+S_{Rc}}{R^2}. \tag{1}$$

**Channel resistance noise.** Divide the channel into square cells of side $a$, larger than the correlation length. There are $LW/a^2$ of them. Cell $j$ has resistance $r_s(1+\varepsilon_j)$, and the spectrum of $\varepsilon_j$ is $K/a^2$. The constant $K$ is thus relative noise times area; its origin is derived below.

To find how one cell changes the total resistance, hold the total current $I$ fixed and write the dissipated power as $I^2R_{ch}=\sum_j i_j^2r_j$. Its variation is

$$I^2\,\delta R_{ch}=\sum_j i_j^2\,\delta r_j+2\sum_j (i_jr_j)\,\delta i_j .$$

In the last sum $i_jr_j$ is a voltage drop, and $\delta i_j$ is a rearrangement of current that injects nothing at the terminals. The sum of voltage drops times such a circulating current is zero by Kirchhoff's laws. In the uniform channel each of the $W/a$ parallel rows carries $i_j=Ia/W$, so

$$\delta R_{ch}=\left(\frac aW\right)^2r_s\sum_j\varepsilon_j .$$

The cells are independent, so their spectra add:

$$S_{Rch}=\frac{LW}{a^2}\left(\frac aW\right)^4r_s^2\,\frac{K}{a^2}=\frac{K r_s^2L}{W^3}. \tag{2}$$

The arbitrary cell size has cancelled.

**The constant $K$ from oxide traps.** A trap with mean occupation $p$ and relaxation time $\tau$ has covariance $p(1-p)e^{-|t|/\tau}$. Its spectrum is

$$4\int_0^\infty p(1-p)e^{-t/\tau}\cos\omega t\,dt=4p(1-p)\frac{\tau}{1+\omega^2\tau^2},\qquad \omega=2\pi f .$$

Let there be $N_t$ traps per volume and energy, uniformly distributed. Since $p$ is a Fermi function, $p(1-p)=-kT\,dp/dE$, and the energy integral gives $kT$. Tunnelling to depth $z$ takes $\tau=\tau_0e^{z/\lambda}$, so $dz=\lambda\,d\tau/\tau$. For an area $A$ the number of trapped electrons has the spectrum

$$4N_tA\,kT\lambda\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}=4N_tA\,kT\lambda\,\frac{\pi}{2\omega}=\frac{N_tA\,kT\lambda}{f}.$$

Extending the limits to zero and infinity requires that the trap times reach far to both sides of $1/\omega$. If each trapped electron removes one carrier and leaves the mobility unchanged, the carrier density changes by minus the trapped number over $A$. Dividing by $A^2$ gives $S_n=kTN_t\lambda/(fA)$. With $\varepsilon=-\delta n/n$,

$$K=\frac{kTN_t\lambda}{f\,n^2}. \tag{3}$$

**The two parts.** Define $L_R=R_cW/r_s$, the length of channel whose resistance equals that of the contacts. Then $R=(r_s/W)(L+L_R)$, and (1) and (2) give

$$\left.\frac{S_I}{I^2}\right|_{ch}=\frac{K}{W}\frac{L}{(L+L_R)^2},\qquad
\left.\frac{S_I}{I^2}\right|_{c}=\frac{S_{Rc}W^2}{r_s^2}\frac{1}{(L+L_R)^2}. \tag{4}$$

For $L\gg L_R$ these become

$$\frac{K}{WL}\qquad\text{and}\qquad\frac{S_{Rc}W^2}{r_s^2L^2},$$

which answers (a), and $L\gg L_R$ answers (b). The local exponents $d\ln S/d\ln L$ follow from (4):

$$p_{ch}=1-\frac{2L}{L+L_R}=-1+\frac{2L_R}{L+L_R},\qquad p_c=-\frac{2L}{L+L_R}=-2+\frac{2L_R}{L+L_R}.$$

In the opposite limit $L\ll L_R$ the channel part grows as $L$ and the contact part is constant. The channel part peaks at $L=L_R$.

**The total.** The ratio of contact part to channel part in (4) is

$$\frac{L_x}{L},\qquad L_x=\frac{S_{Rc}W^3}{Kr_s^2},$$

so contacts dominate below $L_x$ and the channel above it. The sum is

$$\frac{S_I}{I^2}=\frac KW\,\frac{L+L_x}{(L+L_R)^2},\qquad p=\frac{L}{L+L_x}-\frac{2L}{L+L_R}. \tag{5}$$

As $L\to\infty$, $p\to-1$. The total comes near $1/L^2$ only for $L_R\ll L\ll L_x$, a window that may not exist.

To see when the total is steeper than $1/L$, set $p<-1$ and multiply by the positive denominators:

$$(2L+L_x)(L+L_R)<2L(L+L_x)\;\Longrightarrow\;L_xL_R<L(L_x-2L_R).$$

This needs $L_x>2L_R$, and then holds for $L>L_xL_R/(L_x-2L_R)$. In that case $p$ has a minimum where $dp/dL=0$:

$$\frac{L_x}{(L+L_x)^2}=\frac{2L_R}{(L+L_R)^2}.$$

With $s=\sqrt{2L_R/L_x}<1$, the positive root reads $L+L_R=s(L+L_x)$, so

$$L_*=\frac{sL_x-L_R}{1-s},\qquad L_*+L_x=\frac{L_x-L_R}{1-s}.$$

Rewrite (5) as $p=-1-L_x/(L+L_x)+2L_R/(L+L_R)$. At $L_*$, use $2L_R=s^2L_x$ and $L_*+L_R=s(L_*+L_x)$:

$$p_{min}=-1-\frac{(1-s)L_x}{L_*+L_x}=-1-\frac{(1-s)^2}{1-s^2/2}. \tag{6}$$

An exponent of $-1.9$ requires $s\approx0.052$, that is $L_x/L_R\approx740$. This answers (c): the total ends as $1/L$, and a clear $1/L^2$ range needs contacts that are very noisy for their resistance.

## Comparison in numbers

Take a monolayer MoS$_2$ channel with Ti contacts on 30 nm of SiO$_2$, at 300 K and 1 Hz. The parameters are rough: $W=2$ µm, $n=5\times10^{12}$ cm$^{-2}$, mobility 30 cm$^2$/Vs, $N_t=5\times10^{19}$ cm$^{-3}$eV$^{-1}$ and $\lambda=0.1$ nm. Each contact has 5 kΩ µm and a relative noise of $10^{-5}$/Hz, deliberately chosen large.

The sheet resistance is $r_s=1/(qn\mu)=41.6$ kΩ. Each contact is 2.5 kΩ, so $R_c=5.0$ kΩ and $S_{Rc}=2\times10^{-5}\times(2500)^2=125$ Ω$^2$/Hz. The product $N_tkT\lambda$ is 129 per µm$^2$, and $n=5\times10^4$ per µm$^2$, hence

$$K=\frac{129}{(5\times10^4)^2}=5.2\times10^{-8}\ \text{µm}^2/\text{Hz}.$$

The two lengths are

$$L_R=\frac{5.0\times2}{41.6}=0.24\ \text{µm},\qquad L_x=\frac{125\times2^3}{5.17\times10^{-8}\,(4.16\times10^4)^2}=11.2\ \text{µm}.$$

By (4), the long-device laws overestimate both parts by the same factor $(1+L_R/L)^2$:

| $L$ (µm) | Estimate / solution | Channel part (/Hz) | Contact part (/Hz) | Total exponent |
|---|---|---|---|---|
| 0.5 | 2.19 | $2.36\times10^{-8}$ | $5.27\times10^{-7}$ | −1.31 |
| 2 | 1.25 | $1.03\times10^{-8}$ | $5.75\times10^{-8}$ | −1.63 |
| 10 | 1.05 | $2.47\times10^{-9}$ | $2.75\times10^{-9}$ | −1.48 |
| 50 | 1.01 | $5.12\times10^{-10}$ | $1.14\times10^{-10}$ | −1.17 |
| 200 | 1.00 | $1.29\times10^{-10}$ | $7.20\times10^{-12}$ | −1.05 |

The scaling estimate has the right powers for the separate parts. With the prefactors taken from the long-device limit of (4), it is within 5% at 10 µm. The total never shows $1/L^2$: its steepest exponent is $-1.64$, at 2.6 µm, because $L_x/L_R$ is only 46.5. A measured exponent near $-1.5$ therefore need not signal a third mechanism; here it is a mixture of two.

The cell argument was tested on a resistor network in which every bond was perturbed in turn. With $L_R$ equal to 8 cells, lengths of 38 and 42 cells gave exponents $-0.6662$ (channel) and $-1.6662$ (contacts). The formulas give $-0.6663$ and $-1.6663$ at the geometric mean length.

**Separating the sources.** Equations (1) and (2) give

$$R^2\frac{S_I}{I^2}=S_{Rc}+\frac{Kr_s^2}{W^3}L ,$$

a straight line in $L$, without requiring $L\gg L_R$. The model values at 2 and 50 µm are 147.4 and 684.5 Ω$^2$/Hz. The slope is $537.1/48=11.2$ Ω$^2$/Hz per µm, and the intercept is $147.4-2\times11.2=125$ Ω$^2$/Hz, the contact noise put in.

## Real devices and limits of the result

The mobility and contact resistance are of the order found in MoS$_2$ devices with Ti contacts. The trap density is far above that of a good silicon–SiO$_2$ interface, and the contact noise is a choice on the noisy side. A 200 µm channel requires a large-area monolayer. The contacts are taken as ohmic. At a drain voltage of 0.1 V, the voltage across each contact falls from 16 mV at 0.5 µm to 0.06 mV at 200 µm. If the contact resistance or its noise depends on this voltage, both can change along the series and the straight line in $L$ is no longer assured. One large correction comes from giving up constant mobility. Suppose all scattering comes from $N_c=5\times10^{12}$ cm$^{-2}$ charged centres, each trapped electron adds one, and the mobility at fixed $N_c$ does not depend on $n$. Then $\delta r_s/r_s$ per trapped electron and unit area is $1/n+1/N_c$ instead of $1/n$, and $K$ grows by $(1+n/N_c)^2=4$. The length powers of the parts stay the same, but $L_x$ drops to 2.8 µm and (6) gives a steepest total exponent of about $-1.37$. If trapping neutralises a centre instead, the two terms have opposite signs and $K$ is multiplied by $(1-n/N_c)^2$. This is a reduction for $n<2N_c$; for the equal densities assumed here the two terms happen to cancel to this order. Screening changes these factors, because it makes the mobility rise with $n$. If $\mu\propto n^\gamma$ at fixed $N_c$, the term $1/n$ becomes $(1+\gamma)/n$. With $\gamma=1$, for example, the factor 4 becomes 9 and the cancellation is lost.

Other corrections act as follows.

- If all traps sat at the interface, the capacitances of channel and traps would reduce the carriers lost per trapped electron to 0.93 and multiply the number-fluctuation $K$ by 0.87. The traps seen at 1 Hz lie about 2 nm deep, however, and faster traps between them and the channel can respond to their charge. At the high trap density assumed here, a mean-field estimate that includes both effects, with $\tau_0=10^{-10}$ s, multiplies $K$ by about 0.33 instead of 0.87. This factor is rough. It moves from 0.22 to 0.47 as $\tau_0$ goes from $10^{-12}$ to $10^{-8}$ s. It also treats the responding traps as a continuum, although those within $kT$ of the Fermi level are about 9 nm apart and the screening length is about 2 nm. The table uses (3) without this reduction. With it, $L_x$ would rise to about 34 µm and the steepest total exponent would be about $-1.78$, while the length powers of the two parts would stay the same.
- Thermal noise has $S_I=4kT/R$, so its normalised value $4kTR/V^2$ grows with length. At $V=0.1$ V and 1 Hz it is 5% of the tabulated total at 200 µm (14% if $K$ is reduced by 0.33), enough to move the exponent there from $-1.05$ to $-0.95$, and it must be subtracted before an exponent is read off.
- If every trap changes the resistance by the same amount, the finite number of traps gives a device-to-device spread of 1.6% in the channel noise at 0.5 µm. Unequal amplitudes widen it; exponentially distributed amplitudes give about 4%. Variation between contacts is not included and would scatter the points of a length series directly.

Independence can be relaxed in one case. If contact fluctuations are correlated only with a channel strip of fixed length beside the contact, the resistance changes of both have weights independent of $L$. Their cross spectrum is then also independent of $L$. It adds to $S_{Rc}$ in the intercept, with either sign, and contributes to the $1/L^2$ part. A correlation extending along the whole channel would break the separation. The remaining estimates, including oxide field and gate tunnelling, are in the numerical output.

## Table of computed values

```
temperature 300 K; frequency 1 Hz
width 2.0 um; drain voltage 0.10 V
carrier density 5.0e+12 cm^-2
mobility 30 cm2/Vs
trap density 5.0e+19 cm^-3 eV^-1
tunnelling decay length 0.10 nm
shortest trap time 1.0e-10 s
oxide thickness 30 nm; permittivity 3.9
each contact 5.0 kohm um
relative noise of each contact 1.0e-05 /Hz
sheet resistance 41.61 kohm per square
both contacts Rc 5.00 kohm
contact resistance noise S_Rc 125.0 ohm^2/Hz
K formula 5.170e-08 um^2/Hz
K quadrature 5.170e-08 um^2/Hz
L_R 0.240 um; L_x 11.17 um
ratio L_x/L_R 46.5
total exponent passes -1 at L = 0.251 um
steepest total exponent -1.642 at 2.62 um
L(um) R(kohm) channel(/Hz) contact(/Hz) total(/Hz)
0.5 15.4 2.358e-08 5.269e-07 5.505e-07
2.0 46.6 1.030e-08 5.754e-08 6.784e-08
10.0 213.1 2.465e-09 2.754e-09 5.219e-09
50.0 1045.3 5.121e-10 1.144e-10 6.265e-10
200.0 4166.0 1.289e-10 7.202e-12 1.362e-10
L(um) exponents: channel, contact, total
0.5 -0.351 -1.351 -1.308
2.0 -0.785 -1.785 -1.634
10.0 -0.953 -1.953 -1.481
50.0 -0.990 -1.990 -1.173
200.0 -0.998 -1.998 -1.050
network exponents at 39.95 cells, L_R 8 cells:
  channel -0.6662, contact -1.6662
Neglected effects
assumed charged centres 5.0e+12 cm^-2
K multiplier, mobility change added 4.00
L_x with that multiplier 2.79 um
band mass 0.5 m0; valleys 2
Fermi level minus band edge -13.7 meV
trap depth probed 2.12 nm
carriers lost per trapped electron 0.932
K multiplier from this 0.868
thermal noise, L = 0.5 um: 2.55e-14 /Hz
thermal noise, L = 200 um: 6.90e-12 /Hz
thermal/total at 200 um 0.051
traps N_t kT decay W L at 0.5 um 129
device spread of channel noise there 1.62 %
gate overdrive 6.96 V
drain/(2 overdrive) 0.72 %
oxide field 2.32 MV/cm
tunnel barrier 3.0 eV; oxide mass 0.4 m0
log10(gate/drain current), 200 um: -33.0
contact transfer length 0.120 um
nonlinear error of noise power 3.0e-05
```
